# Mott–Cabrera inverse-logarithmic growth of a very thin oxide at constant voltage: a program that tests the result

```python
"""Mott-Cabrera growth of a very thin oxide at constant voltage.

Result under test: dX/dt = u0*exp(X1/X) has the solution
    u0*(t + tau) = X*E2(X1/X),
whose slope d(1/X)/d ln(t+tau) = -g/X1 tends to -1/X1 for X << X1
(inverse-logarithmic law), where g = z*exp(z)*E2(z) and z = X1/X.
X: thickness, X1 = q*a*V/kT, u0 = N*Omega*nu*exp(-W/kT), q: ion charge,
a: distance from well to barrier top, V: voltage, W: barrier, N: site density,
Omega: oxide volume per ion, nu: attempt frequency, E2: exponential integral.
Units: nm, s, eV, V, K unless a name says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expn, lambertw

# Rough typical values and round model choices for magnesium in oxygen
charge_number = 2
voltage = 1.0
half_jump = 0.15
barrier = 1.2
frequency = 1.0e13
site_density = 11.0
ion_volume = 0.019
temperature = 300.0
start_thickness = 0.4
relative_permittivity = 10.0
electron_barrier = 3.5
band_depth = 7.0
breakdown_field = 10.0          # MV/cm, rough scale
boltzmann_ev = const.k / const.e


def growth_constants(W=barrier, T=temperature):
    kT = boltzmann_ev * T
    X1 = charge_number * half_jump * voltage / kT
    u0 = site_density * ion_volume * frequency * np.exp(-W / kT)
    return X1, u0


def time_to_reach(X, W=barrier, T=temperature):
    X1, u0 = growth_constants(W, T)
    return (X * expn(2, X1 / X)
            - start_thickness * expn(2, X1 / start_thickness)) / u0


def thickness(t, W=barrier, T=temperature):
    return brentq(lambda X: time_to_reach(X, W, T) - t,
                  start_thickness, 50.0, xtol=1e-13)


def slope_factor(z):
    return z * np.exp(z) * expn(2, z)


kT = boltzmann_ev * temperature
X1, u0 = growth_constants()
tau = start_thickness * expn(2, X1 / start_thickness) / u0

# Growth equation integrated numerically; a logarithmic clock keeps it smooth
clock = 1e-7
step = 0.01
times = np.array([1.0, 1e2, 1e3 * np.exp(-step), 1e3,
                  1e3 * np.exp(step), 1e5])
clock_points = np.log1p(times / clock)
ode = solve_ivp(lambda s, y: clock * np.exp(s) * u0 * np.exp(X1 / y),
                (0.0, clock_points[-1]), [start_thickness], method="DOP853",
                t_eval=clock_points, rtol=1e-11, atol=1e-13)
assert ode.success
X_ode = ode.y[0]
X_formula = np.array([thickness(t) for t in times])
ode_error = np.max(np.abs(X_ode / X_formula - 1))
assert ode_error < 1e-6

# Local slope from finite differences of the integrated solution
slope_fd = (1 / X_ode[4] - 1 / X_ode[2]) / (2 * step)
g_ref = slope_factor(X1 / X_ode[3])
assert abs(-slope_fd * X1 / g_ref - 1) < 1e-4

# Bounds and large-z limit of the slope factor, from its defining integral
for z in (0.5, 2.0, 5.0, 10.0, 20.0, 200.0, 2000.0):
    g_int = quad(lambda u: np.exp(-u) / (1 + u / z)**2, 0, np.inf,
                 epsabs=1e-12, epsrel=1e-12)[0]
    assert z**2 / (z + 1)**2 < g_int < z / (z + 1)
    if z <= 200:
        assert abs(g_int / slope_factor(z) - 1) < 1e-8
    if z >= 20:
        assert abs(z * (1 - g_int) - 2) < 7 / z


# Explicit Lambert approximation: must be an upper bound on the thickness
def lambert_thickness(t):
    ratio = X1 / (u0 * (t + tau))
    return X1 / (2 * lambertw(0.5 * np.sqrt(np.e * ratio)).real - 1)


lambert_errors = np.array([lambert_thickness(t) for t in times]) / X_ode - 1
assert np.all(lambert_errors > 0) and np.max(lambert_errors) < 0.03


# Tilted cosine barrier: closed height against numerical extrema
def tilted_barrier(work):
    f = 2 * work / (np.pi * barrier)
    return barrier * (np.sqrt(1 - f * f) + f * np.arcsin(f)) - work


def numerical_barrier(work):
    def profile(x):
        return 0.5 * barrier * (1 - np.cos(np.pi * x)) - work * x
    low = minimize_scalar(profile, bounds=(0, 0.5), method="bounded",
                          options={"xatol": 1e-10}).fun
    high = -minimize_scalar(lambda x: -profile(x), bounds=(0.5, 1),
                            method="bounded", options={"xatol": 1e-10}).fun
    return high - low


for work in (0.02, 0.2, 0.4, 0.75):
    assert abs(tilted_barrier(work) - numerical_barrier(work)) < 1e-8
small_work = 0.05
curvature_term = numerical_barrier(small_work) - (barrier - small_work)
assert abs(curvature_term / (2 * small_work**2 / (np.pi**2 * barrier)) - 1) < 0.01


# Growth time by direct quadrature for any barrier law
def time_by_quadrature(X, barrier_law):
    prefactor = site_density * ion_volume * frequency

    def inverse_rate(x):
        work = charge_number * half_jump * voltage / x
        return np.exp(barrier_law(work) / kT) / prefactor
    return quad(inverse_rate, start_thickness, X, epsabs=0, epsrel=1e-9,
                limit=200)[0]


for X in (0.8, 1.3, 2.2):
    direct = time_by_quadrature(X, lambda work: barrier - work)
    assert abs(direct / time_to_reach(X) - 1) < 1e-6


def curved_thickness(t):
    return brentq(lambda X: np.log(time_by_quadrature(X, tilted_barrier) / t),
                  start_thickness + 0.01, 6.0, xtol=1e-10)


# Hopping chain between metal and outer surface: steady state by linear algebra
def chain_steady_state(z, hops, barrier_gap):
    forward, backward = np.exp(z), np.exp(-z)
    size = hops - 1
    matrix = (np.diag(np.full(size, forward + backward))
              - np.diag(np.full(size - 1, forward), -1)
              - np.diag(np.full(size - 1, backward), 1))
    source = np.zeros(size)
    source[0] = np.exp(z - barrier_gap)
    occupation = np.linalg.solve(matrix, source)
    return occupation, forward * occupation[-1] / source[0]


for z in (0.3, 0.8, 2.0):
    r = np.exp(-2 * z)
    escape = chain_steady_state(z, 8, 3.0)[1]
    assert abs(escape / ((1 - r) / (1 - r**8)) - 1) < 1e-10
for z in (5.0, 9.0):
    occupation = chain_steady_state(z, 8, 3.0)[0]
    assert np.max(np.abs(occupation / np.exp(-3.0) - 1)) < 1e-3


# One-way electron tunnelling supply through a mean barrier, in A/m2
def tunnel_decay(X, mass_ratio):
    return (2 * X * 1e-9 * np.sqrt(2 * mass_ratio * const.m_e * const.e)
            / const.hbar)


supply = 4 * np.pi * const.m_e * const.e**3 / const.h**3


def electron_current(X, mass_ratio):
    A = tunnel_decay(X, mass_ratio)
    p = np.sqrt(electron_barrier)
    return supply * 4 / A**2 * (p * p + 3 * p / A + 3 / A**2) * np.exp(-A * p)


for mass_ratio in (0.4, 1.0):
    A = tunnel_decay(2.0, mass_ratio)
    p = np.sqrt(electron_barrier)
    scaled = quad(lambda u: u * np.exp(-A * (np.sqrt(p * p + u) - p)),
                  0, band_depth, epsabs=0, epsrel=1e-10)[0]
    direct = supply * scaled * np.exp(-A * p)
    assert abs(direct / electron_current(2.0, mass_ratio) - 1) < 1e-3


def ion_current(X):
    return (charge_number * const.e * u0 * np.exp(X1 / X)
            / ion_volume * 1e18)


def electron_limit(mass_ratio):
    return brentq(lambda X: np.log(electron_current(X, mass_ratio)
                                   / ion_current(X)), 1.0, 8.0)


# Straight-line fits over the whole time range
fit_times = np.logspace(0, 5, 51)
fit_X = np.array([thickness(t) for t in fit_times])
log_t = np.log(fit_times)
inverse_fit = np.polyfit(log_t, 1 / fit_X, 1)
direct_fit = np.polyfit(log_t, fit_X, 1)
apparent_X1 = -1 / inverse_fit[0]
inverse_dev = np.max(np.abs(1 / np.polyval(inverse_fit, log_t) / fit_X - 1))
direct_dev = np.max(np.abs(np.polyval(direct_fit, log_t) / fit_X - 1))
assert slope_factor(X1 / fit_X[-1]) < X1 / apparent_X1 < slope_factor(X1 / fit_X[0])
assert inverse_dev < direct_dev

# Sizes of neglected effects at the end of the run
X_end = X_ode[-1]
field_end = voltage / X_end * 1e9
full_charge = (charge_number * const.e * site_density * 1e18
               * X_end / (2 * half_jump))
field_ratio = full_charge / (const.epsilon_0 * relative_permittivity * field_end)
needed_gap = kT * np.log(field_ratio / 0.1)
stress_shift = 1e9 * 0.1 * ion_volume * 1e-27 / const.e
X_ref = X_ode[3]

print(f"Ion charge number: {charge_number}")
print(f"Voltage: {voltage:.2f} V")
print(f"Well-to-top distance a: {half_jump:.3f} nm")
print(f"Injection barrier W: {barrier:.2f} eV")
print(f"Attempt frequency: {frequency:.1e} 1/s")
print(f"Site density: {site_density:.1f} 1/nm2")
print(f"Oxide volume per ion: {ion_volume:.4f} nm3")
print(f"Temperature: {temperature:.0f} K; kT: {kT:.5f} eV")
print(f"Start thickness: {start_thickness:.2f} nm")
print(f"X1: {X1:.3f} nm")
print(f"u0: {u0:.3e} nm/s")
print(f"Time offset tau: {tau:.2e} s")
print(f"Barrier vanishes below: "
      f"{charge_number * half_jump * voltage / barrier:.3f} nm")
print(f"Largest relative gap, ODE vs E2 solution: {ode_error:.1e}")
for i in (0, 1, 3, 5):
    X = X_ode[i]
    print(f"t = {times[i]:.0e} s: X = {X:.4f} nm, z = {X1 / X:.3f}, "
          f"g = {slope_factor(X1 / X):.4f}")
    print(f"  field {10 * voltage / X:.2f} MV/cm, "
          f"rate {u0 * np.exp(X1 / X):.3e} nm/s")
    print(f"  Lambert X = {lambert_thickness(times[i]):.4f} nm, "
          f"error {100 * lambert_errors[i]:.2f} %")
for i in (0, 5):
    change = np.log(times[i] / times[3]) / X1
    print(f"From 1e3 s to {times[i]:.0e} s: plain law "
          f"{1 / (1 / X_ref - change):.4f} nm, "
          f"tangent {1 / (1 / X_ref - g_ref * change):.4f} nm")
print(f"Apparent X1 from line fit: {apparent_X1:.3f} nm")
print(f"Apparent X1 / true X1: {apparent_X1 / X1:.4f}")
print(f"Largest misfit in X, 1/X line: {100 * inverse_dev:.2f} %")
print(f"Largest misfit in X, X line: {100 * direct_dev:.2f} %")
print(f"Field falls to {breakdown_field:.0f} MV/cm at: "
      f"{time_to_reach(10 * voltage / breakdown_field):.1f} s")
print(f"Back/forward hop ratio at 1e5 s: {np.exp(-2 * X1 / X_end):.2e}")
print(f"Relative permittivity: {relative_permittivity:.1f}")
print(f"W minus hop barrier for 10 % field change: {needed_gap:.3f} eV")
print(f"Mean electron barrier: {electron_barrier:.2f} eV")
print(f"Ion current at 1e5 s: {ion_current(X_end):.2e} A/m2")
for mass_ratio in (0.4, 1.0):
    print(f"Barrier mass {mass_ratio:.1f} m_e: electron supply at 1e5 s "
          f"{electron_current(X_end, mass_ratio):.2e} A/m2")
    print(f"  electron supply equals ion current at "
          f"{electron_limit(mass_ratio):.3f} nm")
for t in (1.0, 1e5):
    print(f"Curved barrier, X at {t:.0e} s: {curved_thickness(t):.4f} nm")
print(f"Barrier shift, 1 GPa and 0.1 Omega: {stress_shift:.4f} eV")
print(f"X at 1e5 s with W lowered by it: "
      f"{thickness(1e5, W=barrier - stress_shift):.4f} nm")
print(f"X at 1e5 s and 320 K: {thickness(1e5, T=320.0):.4f} nm")
print("success")
```

Printed output:

```
Ion charge number: 2
Voltage: 1.00 V
Well-to-top distance a: 0.150 nm
Injection barrier W: 1.20 eV
Attempt frequency: 1.0e+13 1/s
Site density: 11.0 1/nm2
Oxide volume per ion: 0.0190 nm3
Temperature: 300 K; kT: 0.02585 eV
Start thickness: 0.40 nm
X1: 11.605 nm
u0: 1.449e-08 nm/s
Time offset tau: 2.24e-07 s
Barrier vanishes below: 0.250 nm
Largest relative gap, ODE vs E2 solution: 1.8e-12
t = 1e+00 s: X = 0.7752 nm, z = 14.970, g = 0.8877
  field 12.90 MV/cm, rate 4.597e-02 nm/s
  Lambert X = 0.7757 nm, error 0.06 %
t = 1e+02 s: X = 1.0596 nm, z = 10.952, g = 0.8546
  field 9.44 MV/cm, rate 8.268e-04 nm/s
  Lambert X = 1.0610 nm, error 0.14 %
t = 1e+03 s: X = 1.2879 nm, z = 9.011, g = 0.8303
  field 7.76 MV/cm, rate 1.187e-04 nm/s
  Lambert X = 1.2908 nm, error 0.23 %
t = 1e+05 s: X = 2.1697 nm, z = 5.349, g = 0.7512
  field 4.61 MV/cm, rate 3.047e-06 nm/s
  Lambert X = 2.1873 nm, error 0.81 %
From 1e3 s to 1e+00 s: plain law 0.7290 nm, tangent 0.7869 nm
From 1e3 s to 1e+05 s: plain law 2.6340 nm, tangent 2.2373 nm
Apparent X1 from line fit: 13.837 nm
Apparent X1 / true X1: 1.1924
Largest misfit in X, 1/X line: 2.67 %
Largest misfit in X, X line: 20.17 %
Field falls to 10 MV/cm at: 46.7 s
Back/forward hop ratio at 1e5 s: 2.26e-05
Relative permittivity: 10.0
W minus hop barrier for 10 % field change: 0.226 eV
Mean electron barrier: 3.50 eV
Ion current at 1e5 s: 5.14e-05 A/m2
Barrier mass 0.4 m_e: electron supply at 1e5 s 4.83e+01 A/m2
  electron supply equals ion current at 3.386 nm
Barrier mass 1.0 m_e: electron supply at 1e5 s 4.26e-06 A/m2
  electron supply equals ion current at 2.028 nm
Curved barrier, X at 1e+00 s: 0.7201 nm
Curved barrier, X at 1e+05 s: 2.1175 nm
Barrier shift, 1 GPa and 0.1 Omega: 0.0119 eV
X at 1e5 s with W lowered by it: 2.3179 nm
X at 1e5 s and 320 K: 3.3500 nm
success
```
